# Phonon wavevectors open to a 100 meV electron in GaAs

## The problem

An electron moves in the conduction band of GaAs with an energy of 100 meV above the band edge. It emits one longitudinal optical phonon of energy 36 meV. Which magnitudes $q$ of the phonon wavevector are possible?

The band is taken as isotropic and parabolic,

$$E(\mathbf k)=\frac{\hbar^2k^2}{2m},\qquad m=0.067\,m_0,$$

where $m_0$ is the free-electron mass. The phonon energy $\hbar\omega$ is taken to be the same for all $q$. The mass and the phonon energy are rough typical values for GaAs. The crystal is bulk-like: the electron is free to move in all three directions, and wavevector is conserved in all three.

The task has three parts: estimate the smallest and largest $q$ by scaling, find them from the conservation laws, and compare the two answers.

## A first estimate by scaling

The natural unit of wavevector is that of the electron itself. With $\hbar^2/2m_0=0.0381\ \mathrm{eV\,nm^2}$,

$$k=\sqrt{\frac{2mE}{\hbar^2}}=\sqrt{\frac{0.067\times0.100}{0.0381}}\ \mathrm{nm^{-1}}=0.419\ \mathrm{nm^{-1}}.$$

**Largest $q$.** The electron gives up the most momentum when it turns back. If its loss of speed is ignored, its wavevector changes from $k$ to $-k$, so

$$q_{\max}\approx2k=0.84\ \mathrm{nm^{-1}}.$$

**Smallest $q$.** The electron must lose the energy $\hbar\omega$, and this requires some change of wavevector even if it keeps its direction. For a small change $\delta k$ the energy changes by $\hbar v\,\delta k$, where $v=\hbar k/m$ is the electron's velocity. Setting $\hbar v\,\delta k=\hbar\omega$ gives

$$q_{\min}\approx\frac{\omega}{v}=\frac{m\omega}{\hbar k}=k\,\frac{\hbar\omega}{2E}=0.18\,k=0.075\ \mathrm{nm^{-1}}.$$

The third form follows from $m/\hbar=\hbar k^2/2E$, which is the band energy rearranged.

Both estimates treat the energy loss as small compared with $E$. Here the ratio is 0.36, so errors of some tens of per cent would be no surprise.

## The exact solution

**Conservation laws.** Let $\mathbf k'$ be the electron's wavevector after the emission. Then

$$\mathbf k'=\mathbf k-\mathbf q,\qquad \frac{\hbar^2k'^2}{2m}=\frac{\hbar^2k^2}{2m}-\hbar\omega. \tag{1}$$

In a crystal, the first equation could in general contain a reciprocal lattice vector. It is not needed here: $|\mathbf k-\mathbf k'|$ cannot exceed $2k=0.84\ \mathrm{nm^{-1}}$, far inside a Brillouin zone whose edge along a cube axis lies at $2\pi/a=11.1\ \mathrm{nm^{-1}}$ for a lattice constant $a=0.565$ nm.

Dividing the energy equation by $E=\hbar^2k^2/2m$ gives the final wavevector,

$$k'=sk,\qquad s=\sqrt{1-\frac{\hbar\omega}{E}}. \tag{2}$$

If $E<\hbar\omega$, there is no real $k'$ and no emission.

**The angle condition.** Let $\theta$ be the angle between $\mathbf k$ and $\mathbf q$. Squaring $\mathbf k'=\mathbf k-\mathbf q$ gives

$$k'^2=k^2+q^2-2kq\cos\theta.$$

Energy conservation gives $k'^2=k^2-2m\omega/\hbar$. Equating the two expressions and cancelling $k^2$,

$$2kq\cos\theta=q^2+\frac{2m\omega}{\hbar},$$

and division by $2kq$ yields

$$\cos\theta=\frac{q}{2k}+\frac{m\omega}{\hbar kq}. \tag{3}$$

A given $q$ is possible if, and only if, this equation has a real angle as its solution. Both terms on the right are positive, so the condition $\cos\theta\ge-1$ is met automatically. What remains is $\cos\theta\le1$.

**The limits.** Multiplying $\cos\theta\le1$ by the positive quantity $2kq$ gives

$$q^2-2kq+\frac{2m\omega}{\hbar}\le0.$$

This is an upward-opening parabola in $q$, so the inequality holds between its two roots,

$$q_\pm=k\pm\sqrt{k^2-\frac{2m\omega}{\hbar}}=k\pm k'.$$

With equation (2), the allowed range is therefore

$$k(1-s)\le q\le k(1+s). \tag{4}$$

Every value in between is allowed, since each one gives a real angle.

**The numbers.** Here $s=\sqrt{1-0.36}=0.8$. The final energy is 64 meV and $k'=0.8k=0.335\ \mathrm{nm^{-1}}$. Hence

$$q_{\min}=0.2\,k=0.084\ \mathrm{nm^{-1}},\qquad q_{\max}=1.8\,k=0.755\ \mathrm{nm^{-1}}.$$

The allowed wavevectors run from about 0.08 to 0.75 per nanometre. The corresponding phonon wavelengths, $2\pi/q$, run from 75 nm down to 8.3 nm.

## What happens inside the range

At both ends $\cos\theta=1$, so the phonon leaves along the electron's original direction. The two ends differ in what the electron does. At $q_{\min}$ it continues forward with $\mathbf k'=0.8\,\mathbf k$. At $q_{\max}$ it is reversed, with $\mathbf k'=-0.8\,\mathbf k$, and the phonon carries away the sum of the two magnitudes.

Between the ends the phonon leaves at an angle. At $q=0.5\ \mathrm{nm^{-1}}$, for example, equation (3) gives

$$\cos\theta=\frac{0.5}{2\times0.4193}+\frac{0.18\times0.4193}{0.5}=0.596+0.151=0.747,$$

so $\theta=41.7^\circ$.

The widest angle occurs where the right side of equation (3) is smallest. Setting its derivative with respect to $q$ to zero,

$$\frac1{2k}-\frac{m\omega}{\hbar kq^2}=0\quad\Rightarrow\quad q_0=\sqrt{\frac{2m\omega}{\hbar}}=k\sqrt{\frac{\hbar\omega}{E}}=0.252\ \mathrm{nm^{-1}}. \tag{5}$$

At this point the two terms of equation (3) are equal, and their sum is $\cos\theta=q_0/k=\sqrt{\hbar\omega/E}=0.6$. The phonon therefore leaves within $53^\circ$ of the electron's original direction.

The product of the roots of the quadratic is its constant term, so $q_{\min}q_{\max}=2m\omega/\hbar=q_0^2$. The wavevector $q_0$ is the geometric mean of the limits, and it does not depend on the electron's energy. At threshold, $E=\hbar\omega$, both limits coincide at $q_0$. As $E$ rises, the range opens around this fixed value, with the lower limit falling by the same factor as the upper one rises.

## Comparison of the estimate with the solution

The estimates were $q_{\min}\approx k\hbar\omega/2E$ and $q_{\max}\approx2k$. From equation (2), $\hbar\omega/E=1-s^2=(1-s)(1+s)$. Dividing each estimate by the exact limit gives

$$\frac{k(1-s)(1+s)/2}{k(1-s)}=\frac{1+s}{2},\qquad \frac{2k}{k(1+s)}=\frac{2}{1+s}.$$

The two ratios are reciprocals. For $s=0.8$ they are 0.90 and 1.11: the estimate is 10% too low at the bottom of the range and 11% too high at the top.

The signs have a simple origin. At the bottom, the estimate used the initial velocity for the whole process, but the electron slows down as it gives up energy, so a larger change of wavevector is needed. At the top, the estimate ignored the slowing altogether, and so made the reversed wavevector too long.

Since $s$ lies between 0 and 1, the estimate encloses the true range and misses each limit by at most a factor of 2. That worst case is reached at threshold. For $E\gg\hbar\omega$, $s$ tends to 1 and the estimate becomes exact.

A second emission shows the trend. The electron now has 64 meV and wavevector $0.3355\ \mathrm{nm^{-1}}$, and $s=\sqrt{28/64}=0.661$. Equation (4) gives a range from $0.339\times0.3355=0.114$ to $1.661\times0.3355=0.557\ \mathrm{nm^{-1}}$. The range has narrowed, and the ratio $(1+s)/2=0.83$ shows that the scaling estimate is now 17% too low at the bottom.

## How often each wavevector occurs

The limits come from conservation laws alone. The polar coupling decides how the emissions are distributed between them.

**Coupling strength.** For a fixed electron, one phonon mode has the energy operator $\hbar\omega a^\dagger a+Ma+M^*a^\dagger$, where $a$ removes a phonon and $M$ is the coupling. Completing the square turns this into

$$\hbar\omega\left(a^\dagger+\frac{M}{\hbar\omega}\right)\left(a+\frac{M^*}{\hbar\omega}\right)-\frac{|M|^2}{\hbar\omega},$$

so the lattice response lowers the energy by $|M|^2/\hbar\omega$. Electrostatics gives the same lowering in another way. In a crystal of volume $V$ and relative permittivity $\varepsilon$, the field energy of a point charge has the Fourier component $e^2/(2\varepsilon_0\varepsilon Vq^2)$. Without the lattice response, $\varepsilon=\varepsilon_\infty$; with it, $\varepsilon=\varepsilon_s$. Equating the two forms of the lowering,

$$|M|^2=\frac{e^2\hbar\omega\,\kappa}{2\varepsilon_0Vq^2},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$

**Emission rate.** If the mode already holds $N$ phonons on average, emission is enhanced by the factor $N+1$. To lowest order in the coupling, Fermi's golden rule gives

$$W=\frac{2\pi}{\hbar}\,\frac{V}{8\pi^3}\int2\pi q^2\,dq\,d(\cos\theta)\,|M|^2(N+1)\,\delta\!\left(\frac{\hbar^2q^2}{2m}-\frac{\hbar^2kq\cos\theta}{m}+\hbar\omega\right).$$

The integral of the delta function over $\cos\theta$ is $m/(\hbar^2kq)$ if $q$ lies in the range (4), and zero otherwise. The factor $q^2$ cancels the $1/q^2$ of the coupling, which leaves $1/q$:

$$W=\frac{e^2}{4\pi\varepsilon_0}\,\frac{\kappa\,\omega m}{\hbar^2k}\,(N+1)\ln\frac{q_{\max}}{q_{\min}}. \tag{6}$$

Because the weight is $1/q$, half of the emissions have $q$ below the geometric mean $q_0=0.252\ \mathrm{nm^{-1}}$, although the middle of the range is at $k=0.419\ \mathrm{nm^{-1}}$. Small wavevectors are favoured.

With the rough values $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$, the factor in front of $(N+1)$ is $2.35\ \mathrm{ps^{-1}}$. At 300 K, $N=1/(e^{\hbar\omega/k_BT}-1)=0.331$, and the logarithm is $\ln9=2.197$. The emission rate is then $2.35\times1.331\times2.197=6.87\ \mathrm{ps^{-1}}$.

**Absorption.** This is a separate process, with $\mathbf k'=\mathbf k+\mathbf q$ and $k'=k\sqrt{1+\hbar\omega/E}$. The same steps give limits $k'-k$ and $k'+k$, and $N$ replaces $N+1$. Its rate is $2.0\ \mathrm{ps^{-1}}$, so the total rate at which optical phonons scatter the electron out of the initial state is $8.9\ \mathrm{ps^{-1}}$. Other scattering, such as that by impurities and acoustic phonons, is left out.

## How sharp the limits are in a real channel

The derivation treats the electron's energies as sharp, but a state that is left at a rate $W$ has an energy width $\hbar W$. Equation (6) and its absorption counterpart, applied to the 64 meV state, give a total rate of $8.35\ \mathrm{ps^{-1}}$ there. For Lorentzian levels the widths of the initial and final states add, so the half-width of the energy balance is

$$\tfrac12\hbar(8.86+8.35)\ \mathrm{ps^{-1}}=5.7\ \mathrm{meV}.$$

Moving the final energy up and down by this amount shifts the lower limit between 0.069 and 0.099 $\mathrm{nm^{-1}}$, and the upper one between 0.740 and 0.769 $\mathrm{nm^{-1}}$. These figures show the scale of the blur. They are not new limits, since a Lorentzian has tails and the rates themselves were computed with sharp energies. Both limits shift by about the same amount, $0.015\ \mathrm{nm^{-1}}$, but relative to its own size the lower limit shifts far more, because it is a small difference of two larger wavevectors.

The example corresponds to a single fast electron in a lightly doped GaAs channel at room temperature, accelerated by the field to about four times $k_BT$. Its energy of 100 meV is well below the next valleys of the conduction band, which lie roughly 0.3 eV above the band edge. If the average energy of all the electrons were this high, the fast tail of their distribution would reach those valleys, and a single band would no longer describe the channel. Among the effects estimated here, lifetime broadening moves the lower limit most, by up to about 18%. The others, each taken with the remaining parameters fixed, are smaller:

- **Nonparabolic band.** With $\hbar^2k^2/2m=E(1+\alpha E)$ and a rough $\alpha=0.6\ \mathrm{eV^{-1}}$, both wavevectors grow, and $k\mp k'$ become 0.090 and 0.774 $\mathrm{nm^{-1}}$. The limits rise by 7% and 2.5%.
- **Mass at room temperature.** A rough value of $0.063\,m_0$ multiplies both limits by $\sqrt{0.063/0.067}=0.97$, giving 0.081 and 0.732 $\mathrm{nm^{-1}}$.
- **Phonon dispersion.** If the phonon energy falls by an assumed 6 meV along a cosine curve between the zone centre and the zone edge, it has fallen by 0.07 meV at $q_{\max}$, which is negligible here.
- **Other electrons.** At a density of $10^{16}\ \mathrm{cm^{-3}}$, the Debye screening wavevector $\sqrt{e^2n/\varepsilon_0\varepsilon_sk_BT}$ is $0.023\ \mathrm{nm^{-1}}$, below $q_{\min}$. Even static screening would weaken $|M|^2$ by only about 14% at the smallest $q$. There the static picture does not hold, because the phonon field oscillates too fast for the electrons to follow: 36 meV is far above their plasma energy of about 4 meV, and also above $\hbar q\sqrt{2k_BT/m}$, about 20 meV at $q_{\min}$. They then respond out of step with the field, which strengthens $|M|^2$ by about 5% at $q_{\min}$ in the random-phase approximation. Above roughly $0.16\ \mathrm{nm^{-1}}$ the thermal electrons keep up and screen the coupling instead, by less than 1%. The limits hardly move. In equilibrium at 300 K the final state is occupied with a probability of about 0.002, so it is almost certainly free.

A layer of thickness $L$ fixes the wavevector across it only to within about $2\pi/L$, while wavevector in the plane stays conserved. For an electron moving across the layer, a sharp lower limit therefore needs a layer thick compared with the longest phonon wavelength, 75 nm. For an electron moving along the channel in the lowest subband the demand is much weaker, because the phonon at $q_{\min}$ lies in the plane: between hard walls 50 nm apart the confinement energy is only 2.2 meV, and the lower limit is $0.085\ \mathrm{nm^{-1}}$, almost the bulk value. In a layer as thin as the electron's own wavelength, $2\pi/k=15$ nm, motion across the layer is strongly quantized and wavevector is no longer conserved in that direction. Equation (1) then fails, and the range has to be found anew from the subbands.
